# The Spin-Only Magnetic Moment of Octahedral Nickel Two-Plus: a program that tests the result

```python
# Result under test: octahedral Ni2+ (3d8) has S = 1 and the spin-only
# effective moment g*sqrt(S(S+1)) = sqrt(8) = 2.83 Bohr magnetons for g = 2.
# Symbols: delta_oct = eg-t2g splitting, racah_b and racah_c = Coulomb
# parameters, zeta = one-electron spin-orbit constant, K = eg exchange integral,
# J = exchange in the pair energy J S1.S2. Energies are in eV.
# The many-electron states are all determinants of n electrons in ten d
# spin-orbitals; no filling diagram is assumed.
import itertools
import numpy as np
from scipy import constants as sc
from sympy.physics.wigner import gaunt

k_b = sc.k / sc.e
mu_b = sc.physical_constants["Bohr magneton in eV/T"][0]
mu_b_si = sc.physical_constants["Bohr magneton"][0]
g_e = abs(sc.physical_constants["electron g factor"][0])

# Rough typical inputs for dilute Ni2+ in MgO
delta_oct, racah_b, racah_c, zeta = 1.05, 0.11, 0.45, 0.06
temperature, field, pair_j, ni_fraction = 300.0, 1.0, 0.020, 0.01
kt = k_b * temperature

# Coulomb integrals <m1 m2|1/r12|m3 m4>; the constant F0 part is dropped
slater = {2: 49 * racah_b + 7 * racah_c, 4: 12.6 * racah_c}
ms = range(-2, 3)
ck = {}
for k in slater:
    for m in ms:
        for n in ms:
            value = 0.0
            if abs(m - n) <= k:
                value = float(gaunt(2, k, 2, -m, m - n, n))
            ck[k, m, n] = (-1) ** m * np.sqrt(4 * np.pi / (2 * k + 1)) * value
coulomb = np.zeros((5, 5, 5, 5))
for m1, m2, m3, m4 in itertools.product(ms, repeat=4):
    if m1 + m2 == m3 + m4:
        coulomb[m1 + 2, m2 + 2, m3 + 2, m4 + 2] = sum(
            slater[k] * ck[k, m1, m3] * ck[k, m4, m2] for k in slater)

# One-electron operators in the basis m = -2..2, spin up then spin down
z2 = np.array([0, 0, 1.0, 0, 0])
x2y2 = np.array([1.0, 0, 0, 0, 1.0]) / np.sqrt(2)
proj_eg = np.outer(z2, z2) + np.outer(x2y2, x2y2)
lz = np.diag([-2.0, -1, 0, 1, 2])
lp = np.zeros((5, 5))
for m in range(-2, 2):
    lp[m + 3, m + 2] = np.sqrt(6 - m * (m + 1))
sz = np.diag([0.5, -0.5])
sp = np.array([[0, 1.0], [0, 0]])
l_dot_s = np.kron(sz, lz) + 0.5 * (np.kron(sp.T, lp) + np.kron(sp, lp.T))


class Shell:
    """All states of n electrons in a d shell."""

    def __init__(self, n):
        dets = [d for d in range(1024) if bin(d).count("1") == n]
        place = {d: i for i, d in enumerate(dets)}
        size = len(dets)
        self.hop = np.zeros((10, 10, size, size))
        for q in range(10):
            for col, det in enumerate(dets):
                if not (det >> q) & 1:
                    continue
                removed = det ^ (1 << q)
                s1 = bin(det & ((1 << q) - 1)).count("1")
                for p in range(10):
                    if (removed >> p) & 1:
                        continue
                    s2 = bin(removed & ((1 << p) - 1)).count("1")
                    row = place[removed | (1 << p)]
                    self.hop[p, q, row, col] = (-1) ** (s1 + s2)
        x = self.hop[:5, :5] + self.hop[5:, 5:]
        self.repulsion = np.zeros((size, size))
        for a, b, c, d in np.argwhere(np.abs(coulomb) > 1e-14):
            term = x[a, c] @ x[b, d]
            if b == c:
                term = term - x[a, d]
            self.repulsion += 0.5 * coulomb[a, b, c, d] * term
        self.Lz = self.one(np.kron(np.eye(2), lz))
        self.Lp = self.one(np.kron(np.eye(2), lp))
        self.Sz = self.one(np.kron(sz, np.eye(5)))
        s_plus = self.one(np.kron(sp, np.eye(5)))
        self.S2 = self.Sz @ self.Sz + 0.5 * (s_plus @ s_plus.T + s_plus.T @ s_plus)
        self.n_eg = self.one(np.kron(np.eye(2), proj_eg))
        self.so = self.one(l_dot_s)

    def one(self, h):
        return np.einsum("pq,pqij->ij", h, self.hop)

    def energy_matrix(self, splitting, so_constant=0.0, eg_split=0.0):
        h5 = 0.5 * eg_split * (np.outer(x2y2, x2y2) - np.outer(z2, z2))
        return (self.repulsion + splitting * self.n_eg + so_constant * self.so
                + self.one(np.kron(np.eye(2), h5)))

    def ground_spin(self, splitting, eg_split=0.0):
        vec = np.linalg.eigh(self.energy_matrix(splitting, 0.0, eg_split))[1][:, 0]
        return (np.sqrt(1 + 4 * (vec @ self.S2 @ vec)) - 1) / 2

    def lowest_with_spin(self, h, spin):
        values, vectors = np.linalg.eigh(self.S2)
        sub = vectors[:, np.abs(values - spin * (spin + 1)) < 1e-7]
        return np.linalg.eigvalsh(sub.T @ h @ sub)[0]


d8, d6 = Shell(8), Shell(6)

# Point charges: energies of the five real d functions on a sphere of radius r
ratio = 0.4
cos_t, weight = np.polynomial.legendre.leggauss(40)
phi = np.arange(80) * 2 * np.pi / 80
cz, ph = np.meshgrid(cos_t, phi, indexing="ij")
w = np.repeat(weight[:, None], 80, axis=1) * 2 * np.pi / 80
ux, uy = np.sqrt(1 - cz**2) * np.cos(ph), np.sqrt(1 - cz**2) * np.sin(ph)
potential = sum(1 / np.sqrt(1 + ratio**2 - 2 * ratio * s * u)
                for u in (ux, uy, cz) for s in (1, -1))
c = np.sqrt(15 / (4 * np.pi))
functions = [c * ux * uy, c * ux * cz, c * uy * cz, c / 2 * (ux**2 - uy**2),
             c / np.sqrt(12) * (3 * cz**2 - 1)]
site = np.array([[np.sum(w * f * potential * h) for h in functions]
                 for f in functions])
assert np.allclose(site, np.diag(np.diag(site)), atol=1e-10)
t2g_level, eg_level = np.diag(site)[:3], np.diag(site)[3:]
assert np.ptp(t2g_level) < 1e-10 and np.ptp(eg_level) < 1e-10
point_split = eg_level[0] - t2g_level[0]
assert abs(point_split - 5 / 3 * ratio**4) < 1e-10

# Free-ion check of the repulsion: 21-fold 3F ground term, 3P higher by 15 B
free_levels = np.linalg.eigvalsh(d8.repulsion)
assert np.ptp(free_levels[:21]) < 1e-9 and free_levels[21] - free_levels[0] > 0.1
assert np.min(np.abs(free_levels - free_levels[0] - 15 * racah_b)) < 1e-9

# Spin of the ground state in weak and strong octahedral fields
scan = [0.1, delta_oct, 4.0]
spins_d8 = [d8.ground_spin(s) for s in scan]
assert np.allclose(spins_d8, 1.0, atol=1e-8)
spins_d6 = [d6.ground_spin(s) for s in (1.0, 4.0)]
assert np.allclose(spins_d6, [2.0, 0.0], atol=1e-7)

# Ground level: threefold, exactly two eg electrons, no orbital moment
h_oct = d8.energy_matrix(delta_oct)
levels, states = np.linalg.eigh(h_oct)
ground = states[:, :3]
assert np.ptp(levels[:3]) < 1e-9 and levels[3] - levels[0] > 0.1
assert abs(levels[3] - levels[0] - delta_oct) < 1e-9
eg_count = np.trace(ground.T @ d8.n_eg @ ground) / 3
assert abs(eg_count - 2) < 1e-9
orbital_left = max(np.abs(ground.T @ op @ ground).max() for op in (d8.Lz, d8.Lp))
assert orbital_left < 1e-9

# Exchange integral, triplet-singlet gap and loss of the triplet on distortion
exchange_k = np.einsum("abcd,a,b,c,d", coulomb, z2, x2y2, x2y2, z2)
assert abs(exchange_k - (4 * racah_b + racah_c)) < 1e-10
h_strong = d8.energy_matrix(1000.0)
gap_strong = d8.lowest_with_spin(h_strong, 0) - d8.lowest_with_spin(h_strong, 1)
assert abs(gap_strong - 2 * exchange_k) < 0.01
gap_example = d8.lowest_with_spin(h_oct, 0) - d8.lowest_with_spin(h_oct, 1)
assert gap_example > 0
critical_split = np.sqrt(8) * exchange_k
assert abs(d8.ground_spin(1000.0, 0.98 * critical_split) - 1) < 1e-6
assert abs(d8.ground_spin(1000.0, 1.02 * critical_split)) < 1e-6

# Spin-only moment against the Curie slope of the three Zeeman levels
spin = spins_d8[1]
moment = 2 * np.sqrt(spin * (spin + 1))
moment_ge = g_e * np.sqrt(spin * (spin + 1))
m_values = np.array([-1.0, 0.0, 1.0])
boltz = np.exp(-2 * mu_b * field * m_values / kt)
mean_moment = np.sum(-2 * m_values * boltz) / boltz.sum()
curie_moment = np.sqrt(3 * kt * mean_moment / (mu_b * field))
assert abs(curie_moment - moment) < 1e-4
assert abs(moment - np.sqrt(2 * (2 + 2))) < 1e-7
x = 2 * mu_b * field / kt
assert abs(mean_moment - 4 * np.sinh(x) / (1 + 2 * np.cosh(x))) < 1e-12
linear_moment = moment**2 * mu_b * field / (3 * kt)
saturation_loss = 1 - mean_moment / linear_moment
assert 0 < saturation_loss < 1e-4
cold = np.exp(-2 * mu_b * field * (m_values + 1) / (k_b * 0.01))
full_alignment = np.sum(-2 * m_values * cold) / cold.sum()
assert abs(full_alignment - 2 * spin) < 1e-6
chi_si = sc.mu_0 * sc.N_A * mean_moment * mu_b_si / field
chi_cgs = chi_si * 1e6 / (4 * np.pi)

# Free ion with J = 4: the moment if the crystal field did not quench L
free_states = np.linalg.eigh(d8.energy_matrix(0.0, 0.001))[1][:, :9]
free_mu = free_states.T @ (d8.Lz + 2 * d8.Sz) @ free_states
free_moment = np.sqrt(3 * np.trace(free_mu @ free_mu) / 9)
assert abs(free_moment - 1.25 * np.sqrt(20)) < 1e-3


# Spin-orbit coupling and the field-induced orbital moment
def ground_g(so_constant):
    e, v = np.linalg.eigh(d8.energy_matrix(delta_oct, so_constant))
    assert np.ptp(e[:3]) < 1e-9 and e[3] - e[0] > 0.1
    low = v[:, :3]
    return np.linalg.eigvalsh(low.T @ (d8.Lz + g_e * d8.Sz) @ low)[-1]


def thermal_moment(so_constant):
    mu_z = d8.Lz + g_e * d8.Sz
    h = d8.energy_matrix(delta_oct, so_constant) + mu_b * field * mu_z
    e, v = np.linalg.eigh(h)
    p = np.exp(-(e - e[0]) / kt)
    average = -np.sum(p * np.einsum("ij,ik,kj->j", v, mu_z, v)) / p.sum()
    return np.sqrt(3 * kt * average / (mu_b * field))


assert abs(ground_g(0.002) - (g_e + 4 * 0.002 / delta_oct)) < 1e-4
g_first = g_e + 4 * zeta / delta_oct
g_full = ground_g(zeta)
assert abs(g_full - g_first) < 0.05
induced = 24 * kt / delta_oct
moment_induced = thermal_moment(0.0)
assert abs(moment_induced**2 - (moment_ge**2 + induced)) < 1e-3
moment_so = g_full * np.sqrt(2)
moment_all = thermal_moment(zeta)
assert moment_all > moment_so > moment

# A pair of Ni ions coupled through oxygen, from its nine spin states
s1z = np.diag([1.0, 0, -1])
s1p = np.sqrt(2) * np.diag([1.0, 1.0], 1)
h_pair = pair_j * (np.kron(s1z, s1z)
                   + 0.5 * (np.kron(s1p, s1p.T) + np.kron(s1p.T, s1p)))
total_z = np.kron(s1z, np.eye(3)) + np.kron(np.eye(3), s1z)
e_pair, v_pair = np.linalg.eigh(h_pair)
p_pair = np.exp(-(e_pair - e_pair[0]) / kt)
sz_square = np.sum(p_pair * np.diag(v_pair.T @ total_z @ total_z @ v_pair))
sz_square /= p_pair.sum()
q1, q2 = np.exp(-pair_j / kt), np.exp(-3 * pair_j / kt)
assert abs(sz_square - (2 * q1 + 10 * q2) / (1 + 3 * q1 + 5 * q2)) < 1e-10
pair_moment = np.sqrt(3 * 4 * sz_square / 2)
paired = 1 - (1 - ni_fraction) ** 6
dilute_moment = np.sqrt((1 - paired) * moment**2 + paired * pair_moment**2)
assert pair_moment < dilute_moment < moment

# Mean-field ordering temperature with six bridged neighbours
order_t = 2 * 6 * pair_j / (3 * k_b)


def sublattice_spin(t):
    m = 1.0
    for _ in range(3000):
        y = 6 * pair_j * m / (k_b * t)
        m = 2 * np.sinh(y) / (1 + 2 * np.cosh(y))
    return m


assert sublattice_spin(0.97 * order_t) > 0.1
assert sublattice_spin(1.03 * order_t) < 1e-6

print("INPUTS (rough typical values, dilute Ni2+ in MgO)")
print(f"octahedral splitting Delta = {delta_oct:.2f} eV")
print(f"Racah B = {racah_b:.2f} eV, Racah C = {racah_c:.2f} eV")
print(f"effective spin-orbit constant zeta = {zeta:.2f} eV")
print(f"temperature = {temperature:.0f} K, field = {field:.1f} T")
print(f"pair exchange J = {1000 * pair_j:.0f} meV")
print(f"Ni fraction of cation sites = {ni_fraction:.2f}")
print("GROUND STATE")
print(f"number of d8 states = {len(levels)}")
print(f"point-charge splitting at r/a = {ratio}: {point_split:.5f} Ze^2/(4 pi eps0 a)")
for s, value in zip(scan, spins_d8):
    print(f"d8 ground spin at Delta = {s:.2f} eV: S = {value:.3f}")
for s, value in zip((1.0, 4.0), spins_d6):
    print(f"d6 ground spin at Delta = {s:.2f} eV: S = {abs(value):.3f}")
print(f"eg electrons in d8 ground level = {eg_count:.3f}")
print(f"exchange integral K = {exchange_k:.3f} eV")
print(f"triplet-singlet gap, strong-field limit = {gap_strong:.2f} eV")
print(f"triplet-singlet gap, example = {gap_example:.2f} eV")
print(f"eg splitting that makes S = 0, strong field = {critical_split:.2f} eV")
print("MOMENT")
print(f"S(S+1) = {spin * (spin + 1):.3f}")
print(f"spin-only moment, g = 2: {moment:.4f} mu_B")
print(f"same in SI: {moment * mu_b_si:.3e} J/T")
print(f"spin-only moment, free-electron g = {g_e:.4f}: {moment_ge:.4f} mu_B")
print(f"largest moment along the field = {full_alignment:.3f} mu_B")
print(f"x = g mu_B B/kT = {x:.3e}")
print(f"mean moment along the field = {mean_moment:.3e} mu_B")
print(f"moment recovered from Curie slope = {curie_moment:.4f} mu_B")
print(f"molar susceptibility (cgs) = {chi_cgs:.3e} cm3/mol")
print(f"chi T (cgs) = {chi_cgs * temperature:.4f} cm3 K/mol")
print(f"free-ion J = 4 moment = {free_moment:.3f} mu_B")
print("NEGLECTED EFFECTS")
print(f"thermal energy kT = {1000 * kt:.2f} meV")
print(f"g with spin-orbit, first order = {g_first:.3f}")
print(f"g with spin-orbit, diagonalized = {g_full:.3f}")
print(f"moment from that g = {moment_so:.3f} mu_B")
print(f"induced orbital part 24kT/Delta = {induced:.3f} mu_B^2")
print(f"moment with induced part, no spin-orbit = {moment_induced:.3f} mu_B")
print(f"moment with both effects = {moment_all:.3f} mu_B")
print(f"rise over spin-only value = {100 * (moment_all / moment - 1):.1f} %")
print(f"loss by field saturation = {100 * saturation_loss:.1e} %")
print(f"Ni ions with a bridged Ni neighbour = {100 * paired:.1f} %")
print(f"apparent moment per ion in a pair = {pair_moment:.3f} mu_B")
print(f"spin-only average with pairs = {dilute_moment:.3f} mu_B")
print(f"change by pairs = {100 * (dilute_moment / moment - 1):.1f} %")
print(f"mean-field ordering temperature of NiO = {order_t:.0f} K")
print("finished without a failed check")
```

Running it gives:

```
INPUTS (rough typical values, dilute Ni2+ in MgO)
octahedral splitting Delta = 1.05 eV
Racah B = 0.11 eV, Racah C = 0.45 eV
effective spin-orbit constant zeta = 0.06 eV
temperature = 300 K, field = 1.0 T
pair exchange J = 20 meV
Ni fraction of cation sites = 0.01
GROUND STATE
number of d8 states = 45
point-charge splitting at r/a = 0.4: 0.04267 Ze^2/(4 pi eps0 a)
d8 ground spin at Delta = 0.10 eV: S = 1.000
d8 ground spin at Delta = 1.05 eV: S = 1.000
d8 ground spin at Delta = 4.00 eV: S = 1.000
d6 ground spin at Delta = 1.00 eV: S = 2.000
d6 ground spin at Delta = 4.00 eV: S = 0.000
eg electrons in d8 ground level = 2.000
exchange integral K = 0.890 eV
triplet-singlet gap, strong-field limit = 1.78 eV
triplet-singlet gap, example = 1.72 eV
eg splitting that makes S = 0, strong field = 2.52 eV
MOMENT
S(S+1) = 2.000
spin-only moment, g = 2: 2.8284 mu_B
same in SI: 2.623e-23 J/T
spin-only moment, free-electron g = 2.0023: 2.8317 mu_B
largest moment along the field = 2.000 mu_B
x = g mu_B B/kT = 4.478e-03
mean moment along the field = 5.971e-03 mu_B
moment recovered from Curie slope = 2.8284 mu_B
molar susceptibility (cgs) = 3.335e-03 cm3/mol
chi T (cgs) = 1.0004 cm3 K/mol
free-ion J = 4 moment = 5.590 mu_B
NEGLECTED EFFECTS
thermal energy kT = 25.85 meV
g with spin-orbit, first order = 2.231
g with spin-orbit, diagonalized = 2.219
moment from that g = 3.138 mu_B
induced orbital part 24kT/Delta = 0.591 mu_B^2
moment with induced part, no spin-orbit = 2.934 mu_B
moment with both effects = 3.230 mu_B
rise over spin-only value = 14.2 %
loss by field saturation = 3.3e-04 %
Ni ions with a bridged Ni neighbour = 5.9 %
apparent moment per ion in a pair = 1.994 mu_B
spin-only average with pairs = 2.786 mu_B
change by pairs = -1.5 %
mean-field ordering temperature of NiO = 928 K
finished without a failed check
```
